# Accumulating and non-accumulating period errors in kinematic multilayer Bragg peaks

## Result

A multilayer consists of $N$ identical slabs at mean spacing $d$. In the kinematic (single-scattering) approximation its X-ray reflectivity is $|F(q)|^2S(q)$. Here $q=4\pi\sin\theta/\lambda$ for grazing angle $\theta$ and wavelength $\lambda$, $F$ is the amplitude of one slab, and

$$S(q)=\Big|\sum_{n=0}^{N-1}e^{iqz_n}\Big|^2 .$$

Two kinds of disorder are compared.

* **Accumulating errors.** The spacings $z_{n+1}-z_n$ are independent Gaussians of mean $d$ and rms error $\sigma$.
* **Fixed-lattice displacements.** $z_n=nd+u_n$, with independent Gaussian $u_n$ of mean zero and rms $s$.

Averaged over the disorder, accumulating errors broaden the Bragg peaks at $q_m=2\pi m/d$ more and more as $m$ grows. For a long stack and weak damping per period, the full width at half maximum (FWHM) tends to

$$\Delta q_m\simeq\frac{q_m^2\sigma^2}{d}=\frac{4\pi^2m^2\sigma^2}{d^3}.$$

Displacements multiply the interference part $S-N$ by a number and leave its shape alone. They also add a flat pedestal, which raises a width read at half of the total height, slightly so when the damping is weak.

Three conditions belong to the statement: it concerns the ensemble mean; it needs $N\ge3$; and the damping, which varies slowly with $q$, is held fixed across one peak. The numerical widths below keep that variation.

## Two slabs: no difference

For a Gaussian $x$ of mean zero and variance $v$, completing the square gives

$$iqx-\frac{x^2}{2v}=-\frac{(x-iqv)^2}{2v}-\frac{q^2v}{2}.$$

The shifted Gaussian integrates to the same value as the unshifted one, because the integrand is analytic and vanishes at large $|{\rm Re}\,x|$. Hence $\langle e^{iqx}\rangle=e^{-q^2v/2}$.

With two slabs there is one spacing. Its variance is $\sigma^2$ for accumulating errors and $2s^2$ for displacements, since $u_1-u_0$ contains two independent terms. I set $\sigma=\sqrt2\,s$, so that a single spacing is equally uncertain in both models, and define

$$\phi=qd,\qquad a=\frac{q^2\sigma^2}{2}=q^2s^2,\qquad \rho=e^{-a}.$$

Both models then give

$$\langle S\rangle=2+2\rho\cos\phi .$$

The fringe loses contrast but keeps its shape. One spacing cannot reveal whether errors accumulate.

## Three slabs: the difference appears

There are two neighbouring pairs and one pair two periods apart. The variance of the outer separation is $2\sigma^2$ if errors accumulate, because two independent errors add. For displacements it is still $2s^2$, because the middle slab does not enter. Therefore

$$\langle S\rangle_{\rm acc}-3=4\rho\cos\phi+2\rho^2\cos2\phi,$$

$$\langle S\rangle_{\rm disp}-3=\rho\,(4\cos\phi+2\cos2\phi).$$

In the second line $\rho$ is a common factor. In the first the term $\cos2\phi$, which falls fastest away from the peak, is damped most. Measuring $\phi$ from the peak and using $\cos k\phi\simeq1-k^2\phi^2/2$, the interference part divided by its peak value is $1-\langle k^2\rangle\phi^2/2$, with

$$\langle k^2\rangle_{\rm acc}=\frac{4\rho\cdot1+2\rho^2\cdot4}{4\rho+2\rho^2}=\frac{2+4\rho}{2+\rho},\qquad\langle k^2\rangle_{\rm disp}=\frac{4+8}{4+2}=2 .$$

The first expression has derivative $6/(2+\rho)^2>0$ with respect to $\rho$. It falls from 2 without disorder ($\rho=1$) towards 1 under strong damping ($\rho\to0$), where only nearest neighbours still interfere. A smaller curvature means a wider top.

## Any number of slabs

There are $N-k$ pairs separated by $k$ periods, and each occurs twice in the squared modulus, with opposite phases. If $C_k$ is the damping of such a pair,

$$\langle S\rangle=N+2\sum_{k=1}^{N-1}(N-k)\,C_k\cos k\phi .$$

**Displacements.** $C_k=\rho$ for every $k\ge1$. Without disorder the sum is the Laue function, a squared geometric series:

$$L_N(\phi)=\left|\frac{1-e^{iN\phi}}{1-e^{i\phi}}\right|^2=\frac{\sin^2(N\phi/2)}{\sin^2(\phi/2)} .$$

Hence

$$\langle S\rangle_{\rm disp}=N+\rho(L_N-N)=N(1-\rho)+\rho L_N .$$

The first term of the last form is the pedestal, the second the Bragg peak of the perfect stack at reduced height.

**Accumulating errors.** A separation over $k$ periods contains $k$ independent errors, so its variance is $k\sigma^2$ and $C_k=\rho^k$. Let $p=e^{i\phi-a}$. Since $p^k$ appears once for each $j=k,\dots,N-1$ in the double sum below,

$$\sum_{k=1}^{N-1}(N-k)p^k=\sum_{j=1}^{N-1}\sum_{k=1}^{j}p^k=\frac{p}{1-p}\sum_{j=1}^{N-1}(1-p^j)$$

$$=\frac{p}{1-p}\left[N-1-\frac{p-p^N}{1-p}\right]=\frac{Np}{1-p}-\frac{p(1-p^N)}{(1-p)^2}.$$

The last step uses $1+(p-p^N)/(1-p)=(1-p^N)/(1-p)$. Adding $N$ and twice the real part gives

$$\langle S\rangle_{\rm acc}={\rm Re}\left[N\,\frac{1+p}{1-p}-\frac{2p(1-p^N)}{(1-p)^2}\right].$$

For $a\to0$ the pair sum returns $L_N$; for $a\to\infty$, $p\to0$ and $N$ independent intensities remain. Both mean intensities were also tested against direct Gaussian quadrature over the random positions of four slabs, with $d=4$ nm, an rms of 0.3 nm for each random variable, and $q=0.9$, 1.6, 3.1, 4.7 and 6.2 nm$^{-1}$. They agreed within $10^{-8}$.

**The same contrast as a convolution.** Multiplying the $k$th cosine coefficient by $C_k$ convolves $L_N$ over one phase period with the kernel $1+2\sum_{k\ge1}C_k\cos k\phi$, with normalization $1/2\pi$. For accumulation the geometric series gives

$$P(\phi)=1+2\sum_{k=1}^{\infty}\rho^k\cos k\phi=\frac{1-\rho^2}{1-2\rho\cos\phi+\rho^2},$$

a peak of finite width. For displacements the kernel is $2\pi\rho\,\delta(\phi)+(1-\rho)$: a spike, which cannot broaden anything, plus a constant, which supplies the pedestal.

## Why each peak is wider than the last

Measure $\phi$ from a Bragg position and normalize the accumulating interference part to its peak:

$$j(\phi)=\langle\cos k\phi\rangle,\qquad w_k\propto(N-k)e^{-ka},$$

where the average over $k$ uses the weights $w_k$. Differentiating weights and normalization with respect to $a$ gives

$$\frac{\partial j}{\partial a}=-\langle k\cos k\phi\rangle+\langle k\rangle\langle\cos k\phi\rangle=-{\rm cov}(k,\cos k\phi).$$

For $0<\phi\le\pi/(N-1)$ every $k\phi$ lies between 0 and $\pi$, so $\cos k\phi$ decreases with $k$. The covariance of an increasing and a decreasing function is negative when at least two values of $k$ occur, that is, for $N\ge3$. To see this, write it as

$${\rm cov}(k,f)=\tfrac12\sum_{k,k'}w_kw_{k'}(k-k')(f_k-f_{k'}),$$

with normalized weights, in which no term is positive. Hence $j$ rises with $a$ at each such $\phi$. In the same interval $j$ falls with $\phi$. If a half-height point lies inside the interval, stronger damping therefore moves it outward. Since $a\propto m^2$, the next order is wider.

The curvature says the same about the top of the peak: $\langle k^2\rangle$ decreases with $a$, because $k^2$ and $k$ have positive covariance. For displacements the factor $e^{-ka}$ is absent from the normalized weights, and

$$\langle k^2\rangle_{\rm disp}=\frac{\sum(N-k)k^2}{\sum(N-k)}=\frac{N^2(N^2-1)/12}{N(N-1)/2}=\frac{N(N+1)}6$$

at every order. For $N=3$ this is 2, as found above.

## Long and short stacks

**Long stack, $Na\gg1$.** The first term of $\langle S\rangle_{\rm acc}$ dominates near the peak:

$$\frac{\langle S\rangle_{\rm acc}}N\to{\rm Re}\,\frac{1+p}{1-p}=\frac{1-\rho^2}{(1-\rho)^2+4\rho\sin^2(\phi/2)} .$$

Half height requires the two terms of the denominator to be equal:

$$\sin\frac{\phi}{2}=\frac{1-\rho}{2\sqrt\rho}=\sinh\frac a2 .$$

The full phase width is thus $4\arcsin[\sinh(a/2)]$, provided $\sinh(a/2)\le1$; beyond that the modulation is too weak to have a half-height point. For small $a$ the width is $2a$. Dividing by $d$ gives $\Delta q_m=2a/d=q_m^2\sigma^2/d$. Adding slabs no longer sharpens the peak.

**Short stack or weak disorder, $Na\ll1$.** For many slabs, $L_N\simeq N^2(\sin x/x)^2$ near its peak, with $x=N\phi/2$. Half height is at $\sin x_0/x_0=1/\sqrt2$, so $x_0=1.3916$ and the width is

$$\Delta q_{\rm size}=\frac{4x_0}{Nd}=\frac{5.566}{Nd}.$$

The exact width of $L_N$ is larger than this by 0.3% for $N=12$ and by 5% for $N=3$. With displacements the Bragg component keeps the exact width of $L_N$, which tends to zero as $N$ grows. Equating the two limiting widths gives the order near which neither limit can be used alone:

$$m_*=\frac{d}{2\pi\sigma}\sqrt{\frac{4x_0}{N}} .$$

**Effect of the pedestal.** Half of the total displaced peak is $[N(1-\rho)+\rho N^2]/2$. Subtracting the pedestal $N(1-\rho)$ and dividing by $\rho$ shows where this level cuts the Laue function:

$$L_N=\frac{N^2}{2}-\frac N2\,(e^a-1).$$

The cut lies below $N^2/2$, so the raw width is larger although the Bragg component has not broadened. The increase is small as long as $e^a-1\ll N$.

## A nickel/carbon mirror

Take $N=12$ fcc-nickel slabs, each 1.6 nm thick, in carbon, with $d=4.0$ nm, $\sigma=0.100$ nm, $s=0.0707$ nm and $\lambda=0.154$ nm. These are rough values for a short mirror. From first to last slab the accumulated error is $\sigma\sqrt{11}=0.33$ nm; for displacements it is $\sqrt2\,s=0.10$ nm, as for one spacing.

At fourth order $q_4=8\pi/4.0=6.283$ nm$^{-1}$, so

$$a=\frac{6.283^2\times0.100^2}{2}=0.197,\qquad \frac{q_4^2\sigma^2}{d}=\frac{0.395}{4.0}=0.099\ {\rm nm^{-1}}.$$

The size width is $5.566/48=0.116$ nm$^{-1}$ and $m_*=4.34$. Neither limit therefore suffices at fourth order, and the finite-$N$ formula is needed. The raw FWHM of $\langle S\rangle$, in nm$^{-1}$, is:

| $m$ | accumulating | displaced |
|---|---:|---:|
| 1 | 0.119 | 0.116 |
| 2 | 0.128 | 0.117 |
| 3 | 0.145 | 0.117 |
| 4 | 0.174 | 0.118 |

Accumulation widens the peak by 46% between first and fourth order; displacements change it by about 1%. That 1% is the pedestal effect: at fourth order the cut is at $72-6(e^{0.197}-1)=70.7$ instead of 72. With $N$ subtracted, the displaced width is 0.110 nm$^{-1}$ at all four orders, while the accumulating one grows from 0.112 to 0.153 nm$^{-1}$. Converted by $\Delta\theta=\lambda\Delta q/(4\pi\cos\theta)$, the raw fourth-order widths are $0.12^\circ$ and $0.08^\circ$ in $\theta$.

Both disorders lower the peak. At fourth order $\langle S\rangle/N^2$ is 0.525 with accumulation and 0.836 with displacements. A loss of height alone does not identify the kind of disorder.

## One specimen is not the mean

If the thickness errors are uniform across the wafer, the beam sees one random stack. Among 1000 random stacks with accumulating errors, the median FWHM of the strongest fourth-order lobe is 0.117 nm$^{-1}$, almost the perfect-stack value of 0.116 and far below the 0.174 of the mean. The intensity at $q_4$ has an rms scatter of 46% relative to its mean.

Part of the mean width must come from peaks at different positions. The average spacing of one stack has rms error $\sigma/\sqrt{11}=0.030$ nm, and $\delta q=-q\,\delta d/d$ turns this into a shift of about 0.047 nm$^{-1}$ at fourth order. This is an estimate, since the end-to-end spacing does not by itself fix the peak position. Intensity moved into side lobes is another possible part; the two were not separated. The long-stack law therefore needs a measurement that averages intensities over many independently disordered specimens, or over columns that do not interfere with one another. It also needs $Na\gg1$: for the twelve slabs here, the mean fourth-order width of 0.174 nm$^{-1}$ would return $\sigma=0.133$ nm instead of 0.100 nm. It should not be applied to the main-lobe width of one laterally uniform stack, which here is set almost entirely by the number of slabs and says little about $\sigma$. Inserting 0.117 nm$^{-1}$ in the long-stack law would return $\sigma=0.109$ nm, close to the true value only by accident: the perfect stack, with no disorder at all, would return nearly the same number.

## Beyond the kinematic model

Specular waves obey $\psi''+(q^2/4)\psi=4\pi r_e\varrho\,\psi$, with $r_e$ the classical electron radius and $\varrho$ the electron density. To first order a thin sheet reflects with amplitude $4\pi r_e\varrho\,dz/q$ in magnitude. With $\Delta\varrho$ the excess of nickel's electron density over carbon's, integrating the phase over a slab of thickness $t$ gives

$$|F|=\frac{8\pi r_e\,\Delta\varrho}{q^2}\left|\sin\frac{qt}{2}\right| .$$

Nickel's lattice constant of 0.352 nm, four atoms per cell and roughly 25 effective electrons per atom give $100/0.352^3=2293$ nm$^{-3}$; carbon at 2.2 g/cm$^3$ has 662 nm$^{-3}$. The first-order peak of the perfect stack is then $N^2|F|^2=0.285$. A full multiple-reflection calculation, with absorption, a carbon substrate and a 2.4 nm carbon cap under air, gives 0.224. The kinematic value is 27% too high relative to it, and the full peak lies 0.053 nm$^{-1}$ higher in $q$. Absorption over the double path through the stack is about 8% at this angle.

Averaged over 1000 random stacks and divided by $|F|^2$, the full calculation gives widths of 0.129, 0.148 and 0.179 nm$^{-1}$ at orders 2 to 4 for accumulation, and 0.118, 0.118 and 0.120 nm$^{-1}$ for displacements. The contrast survives. At first order the full calculation gives 0.127 and 0.125 nm$^{-1}$, against the kinematic 0.119 and 0.116 nm$^{-1}$, so that order is a poor kinematic reference here.

Real nickel/carbon mirrors have periods of a few nanometres and often more than twelve of them, which strengthens multiple reflection at first order. A spacing error of 2.5% of the period is large for well-controlled deposition; halving it would reduce the long-stack fourth-order width from 0.099 to 0.025 nm$^{-1}$. Real interfaces are also blurred. A Gaussian blur of rms $w$, equal at all interfaces, multiplies the intensity by $e^{-q^2w^2}$. For a rough $w=0.3$ nm this is 0.029 at fourth order, leaving, with accumulating errors, a mean kinematic peak reflectivity of about $1.7\times10^{-5}$. A slit divergence of $0.01^\circ$ spreads this order by 0.014 nm$^{-1}$, and an unresolved wavelength doublet of 0.25% by 0.016 nm$^{-1}$. The doublet's spread grows as $m$, whereas the long-stack disorder width grows as $m^2$.

Independence of the displacements matters too. If $u_n$ and $u_{n+k}$ have correlation coefficient $c_k$, their difference has variance $2s^2(1-c_k)$ and $C_k=e^{-q^2s^2(1-c_k)}$. When $c_k$ varies with $k$, so does the damping, and the interference part can change shape even though the lattice is fixed. Further values for all four orders are in the numerical output.

## Calculated quantities

```
slabs N = 12; period d = 4.0 nm; Ni slab = 1.6 nm
gap error sigma = 0.100 nm; displacement s = 0.0707 nm
wavelength = 0.154 nm
end-to-end rms, accumulating (sampled) = 0.334 nm
end-to-end rms, displaced (sampled) = 0.099 nm
half-height root x0 = 1.3916; 4*x0 = 5.566
size-limited FWHM 4*x0/(N d) = 0.1160 1/nm
perfect finite stack FWHM = 0.1163 1/nm
crossover order = 4.34
m=1: q = 1.5708 1/nm, angle = 1.103 deg, damping a = 0.0123
m=2: q = 3.1416 1/nm, angle = 2.206 deg, damping a = 0.0493
m=3: q = 4.7124 1/nm, angle = 3.311 deg, damping a = 0.1110
m=4: q = 6.2832 1/nm, angle = 4.416 deg, damping a = 0.1974
m=1: peak S/N^2 accumulating 0.953, displaced 0.989
m=2: peak S/N^2 accumulating 0.830, displaced 0.956
m=3: peak S/N^2 accumulating 0.674, displaced 0.904
m=4: peak S/N^2 accumulating 0.525, displaced 0.836
m=1: long-stack FWHM, accumulating = 0.0062 1/nm
m=2: long-stack FWHM, accumulating = 0.0247 1/nm
m=3: long-stack FWHM, accumulating = 0.0555 1/nm
m=4: long-stack FWHM, accumulating = 0.0987 1/nm
raw FWHM of mean S, 1/nm:
m=1: accumulating 0.1191, displaced 0.1164
m=2: accumulating 0.1280, displaced 0.1166
m=3: accumulating 0.1450, displaced 0.1171
m=4: accumulating 0.1738, displaced 0.1177
FWHM of interference part S-N, 1/nm:
m=1: accumulating 0.1121, displaced 0.1099
m=2: accumulating 0.1191, displaced 0.1099
m=3: accumulating 0.1321, displaced 0.1099
m=4: accumulating 0.1525, displaced 0.1099
root mean square pair separation, periods:
m=1: accumulating 5.010, displaced 5.099
m=2: accumulating 4.751, displaced 5.099
m=3: accumulating 4.343, displaced 5.099
m=4: accumulating 3.833, displaced 5.099
single specimens, m=4: median FWHM = 0.1174 1/nm
single specimens, m=4: relative rms of S at q_4 = 0.463
electron density Ni = 2293, C = 662 1/nm^3
FWHM with multiple reflection, 1000 stacks, 1/nm:
m=1: accumulating 0.1272, displaced 0.1253
m=2: accumulating 0.1293, displaced 0.1176
m=3: accumulating 0.1478, displaced 0.1184
m=4: accumulating 0.1790, displaced 0.1199
m=1 perfect stack: kinematic peak reflectivity = 0.285
m=1 perfect stack: full peak reflectivity = 0.224
m=1 peak shift in full calculation = 0.0528 1/nm
m=1 absorption over full double path = 7.9 %
interface blur 0.3 nm: m=4 intensity factor = 0.0286
m=4 kinematic peak reflectivity with blur = 1.68e-05
slit divergence 0.01 deg: m=4 spread = 0.0142 1/nm
wavelength doublet 0.25 %: m=4 spread = 0.0157 1/nm
```
